**Mean-field sum rule and wall slope of a surface electron layer**

**Statement**

Let N_s electrons per area be bound at a semiconductor surface, with N_dep fixed negative elementary charges per area behind them. The field averaged over the electrons is

F_eff = (q/ε_s)(N_dep + N_s/2), whatever the shape of the density profile. (1)

For each subband j, the slope of the normalised wave function at the wall obeys

(ħ²/2m_j) ψ_j′(0)² = q⟨F⟩_j. (2)

If one subband holds all the electrons, ⟨F⟩_j equals F_eff. In an accumulation layer N_dep = 0, so that F_eff = qN_s/(2ε_s).

**Conventions and premises**

- The depth z runs from the wall at z = 0 into the semiconductor, and q > 0 is the elementary charge. F(z) is the field component along +z, so the potential energy V of an electron obeys V′ = qF.
- The wall is impenetrable: ψ_j(0) = 0. The ψ_j are real, normalised bound states that decay at large z. The mass m_j along z and the permittivity ε_s are constant.
- V is the Hartree potential energy. Image and exchange-correlation terms are left out.
- The layer is thin against the depletion width: the fixed charge is taken to lie wholly behind the electrons. In accumulation, donors and bulk electrons are taken to cancel at every depth, and the field vanishes deep inside.

With n(z) the density of the bound electrons, Gauss's law gives

F(z) = (q/ε_s)[N_dep + ∫_z^∞ n(z₁) dz₁]. (3)

**Setting**

A Si(100) accumulation layer holds N_s = 5 × 10¹² cm⁻². The static dielectric constant is 11.7 (300 K, compiled value, Ioffe Institute). The mass normal to the surface is an assumed m_z = 0.9 free-electron masses, and all the bound electrons are assumed to occupy the lowest subband. Wanted are F_eff and ψ′(0)².

**Wrong attempt (its conclusion is false)**

W1. Take the trial function ψ = √(b³/2) z exp(−bz/2). Its kinetic energy is ħ²b²/(8m_z) and its mean depth is 3/b. With V(0) = 0, the mean potential energy due to the other electrons is 33q²N_s/(16ε_s b). Half of this counts in the total energy, since each pair is shared. The energy per electron is therefore

E(b) = ħ²b²/(8m_z) + (3q²/(ε_s b))(N_dep + 11N_s/32).

W2. The minimum lies at b³ = (12m_z q²/(ε_s ħ²))(N_dep + 11N_s/32).

W3. "The bracket is the charge whose field the average electron feels. Hence F_eff = (q/ε_s)(N_dep + 11N_s/32)." **Wrong.**

W4. With N_dep = 0 this gives F_eff = 2.66 × 10⁵ V/cm and, through (2), ψ′(0)² = 0.628 nm⁻³. **Both values are wrong.**

**Symptom**

The claim fails on the very density from which it was drawn. With x = bz, the fraction of electrons deeper than z is exp(−x)(1 + x + x²/2). For N_dep = 0 the field is qN_s/ε_s times this fraction. Its average over the trial density is

(qN_s/ε_s) ∫₀^∞ (x²/2) exp(−x) · exp(−x)(1 + x + x²/2) dx = (1/2) qN_s/ε_s.

The factor is 1/2, not 11/32.

The force on the layer shows the same conflict. The surface field is F_s = qN_s/ε_s and the field behind the layer is zero, so the Maxwell stress requires a force per area of ε_s F_s²/2 = 310 kPa. The wrong field supplies N_s qF_eff = 213 kPa.

**Faulty line**

W1 and W2 are correct for the trial function; W3 is the fault. Minimising with respect to b stretches the layer, and stretching moves each electron in proportion to its depth. The condition therefore contains the field weighted by depth. For the trial density,

⟨zF⟩ = (q/(ε_s b))(3N_dep + 33N_s/32),

and division by ⟨z⟩ = 3/b gives

⟨zF⟩/⟨z⟩ = (q/ε_s)(N_dep + 11N_s/32).

By (3) the field falls with depth wherever there are electrons. The depth weight favours the deeper electrons, which is why 11/32 is smaller than 1/2. F_eff gives every electron equal weight.

**Mended derivation**

*Sum rule.* Inside the layer, (3) gives F′ = −qn/ε_s. Hence

N_s F_eff = ∫₀^∞ nF dz = −(ε_s/q) ∫₀^∞ FF′ dz = (ε_s/2q)(F_s² − F_d²),

where F_s = q(N_dep + N_s)/ε_s is the field at the wall and F_d = qN_dep/ε_s is the field just behind the electrons. The difference of squares is (q/ε_s)²(N_s² + 2N_s N_dep). Division by N_s yields (1). The profile has dropped out, because the integral depends on the two end fields alone.

*Wall slope.* Write the Schrödinger equation of subband j as

(ħ²/2m_j) ψ_j″ = (V − E_j) ψ_j.

Multiply by ψ_j′ and integrate from 0 to ∞. The left side becomes −(ħ²/4m_j) ψ_j′(0)². On the right, (V − E_j)ψ_jψ_j′ = ½(V − E_j)(ψ_j²)′. Integration by parts leaves −½∫V′ψ_j² dz, since ψ_j vanishes at both ends. Therefore

(ħ²/2m_j) ψ_j′(0)² = ∫₀^∞ V′ψ_j² dz = q⟨F⟩_j,

which is (2). It balances the push of the wall against the pull of the field.

*Several subbands.* With N_j electrons per area in subband j, n = Σ_j N_j ψ_j². Weighting (2) with N_j and summing gives

Σ_j N_j (ħ²/2m_j) ψ_j′(0)² = N_s qF_eff.

The sum rule thus fixes the weighted total, while the separate ⟨F⟩_j may differ.

*Accumulation layer with one subband.* With N_dep = 0,

F_eff = qN_s/(2ε_s) = 3.87 × 10⁵ V/cm,

ψ′(0)² = 2m_z qF_eff/ħ² = m_z q²N_s/(ε_s ħ²) = 0.913 nm⁻³.

The second value rests on the assumed mass; the first does not.

**Size of the error**

| Quantity | Wrong (11/32) | Right (1/2) |
|---|---|---|
| F_eff (V/cm) | 2.66 × 10⁵ | 3.87 × 10⁵ |
| ψ′(0)² (nm⁻³) | 0.628 | 0.913 |

The ratio of wrong to right is (11/32)/(1/2) = 11/16 in both rows. The field and the squared slope come out 31.2 % too low, and the slope itself 17.1 % too low. With N_dep > 0 the ratio is (N_dep + 11N_s/32)/(N_dep + N_s/2), which is closer to 1.

**Consequence for the trial function**

The trial density obeys (1), as every profile does, but the trial function does not obey (2). Its squared slope is b³/2, which for N_dep = 0 makes the left side of (2) equal to (33/32) q²N_s/ε_s instead of (1/2) q²N_s/ε_s. In the setting b³/2 = 1.88 nm⁻³, too large by the factor 33/16. Since (2) holds for every bound solution of the Schrödinger equation under the stated premises, the trial function is not a solution in its own Hartree potential. The wall slope of the self-consistent state follows from (1) and (2), not from b.